# Flat-Band Voltage of a Symmetric Metal-Silicon-Metal Structure: verification in Python

```python
# RESULT UNDER TEST
# A uniformly doped n-type layer between two equal Schottky contacts has its
# flat-band voltage (zero field at the forward contact, layer fully depleted)
#     V_FB = 2 pi N L^2 / kappa        (atomic units)
# N: donor density, L: layer length, kappa: relative permittivity.
# The band edge U(x) is measured from the Fermi level of the forward metal;
# x = 0 is the reverse contact, x = L the forward contact.
# Numerical checks use volts, centimetres and seconds; closed formulas use
# atomic units where stated, so the unit conversion is tested as well.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, simpson, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, root, minimize_scalar

# ---------- inputs (material values are rough and typical) ----------
length = 1.0e-3            # cm
doping = 1.0e15            # cm^-3
kappa = 11.7
temperature = 300.0        # K
barrier = 0.85             # eV, electrons, platinum silicide on silicon
gap = 1.12                 # eV
mass_e_dos, mass_h, mass_tunnel = 1.08, 0.80, 0.20
mobility_h = 450.0         # cm2/Vs
v_sat = 1.0e7              # cm/s
heat_capacity = 1.7        # J/(cm3 K)

kT = sc.k * temperature / sc.e                      # eV
bohr_cm = sc.physical_constants["Bohr radius"][0] * 100
hartree = sc.physical_constants["Hartree energy in eV"][0]
permittivity = kappa * sc.epsilon_0 / 100           # F/cm
slope = sc.e * doping / permittivity                # V/cm^2


def band_density(mass):
    """Effective density of states of one isotropic band, cm^-3."""
    return 2 * (2 * np.pi * mass * sc.m_e * sc.k * temperature
                / sc.h**2) ** 1.5 * 1e-6


def emission_velocity(mass):
    """One-sided thermal emission velocity, cm/s."""
    return 100 * np.sqrt(sc.k * temperature / (2 * np.pi * mass * sc.m_e))


Nc, Nv = band_density(mass_e_dos), band_density(mass_h)
bulk_level = kT * np.log(Nc / doping)
built_in = barrier - bulk_level

# ---------- closed formula in atomic units ----------
V_fb_hartree = (2 * np.pi * doping * bohr_cm**3
                * (length / bohr_cm) ** 2 / kappa)
V_fb = V_fb_hartree * hartree
peak_field = 2 * V_fb / length                      # V/cm


# ---------- Poisson-Boltzmann solution by finite differences ----------
def solve_bands(bias, left=barrier, right=barrier, points=2001):
    x = np.linspace(0, length, points)
    h = x[1] - x[0]
    U = (left + bias + (right - left - bias) * x / length
         + 0.5 * slope * x * (x - length))
    U[1:-1] = np.maximum(U[1:-1], bulk_level)
    for _ in range(1500):
        ratio = np.exp((bulk_level - U[1:-1]) / kT)
        residual = (U[:-2] - 2 * U[1:-1] + U[2:]
                    - h * h * slope * (1 - ratio))
        bands = np.ones((3, points - 2))
        bands[1] = -2 - h * h * slope * ratio / kT
        change = solve_banded((1, 1), bands, -residual)
        U[1:-1] += change
        if np.max(np.abs(change)) < 1e-7:
            break
    else:
        raise AssertionError("Poisson-Boltzmann iteration did not converge")
    end_slope = np.gradient(U, h, edge_order=2)[-1]
    filling = np.exp((bulk_level - U) / kT)
    return x, U, end_slope, filling


V_numeric = brentq(lambda v: solve_bands(v)[2], 70, 90, xtol=1e-7)
assert abs(V_numeric - V_fb) < 1e-3
assert abs(V_fb - 77) < 0.5
other_barrier = barrier - 0.10
V_unequal = brentq(lambda v: solve_bands(v, barrier, other_barrier)[2],
                   70, 90, xtol=1e-7)
assert abs(V_unequal - (V_fb + other_barrier - barrier)) < 1e-3
x_fb, U_fb, _, filling_fb = solve_bands(V_fb)
assert filling_fb.max() < 1e-6
assert abs(-np.gradient(U_fb, x_fb, edge_order=2)[0] / peak_field - 1) < 1e-4

# partly depleted layer: neutral silicon survives, forward field is pinned
low_bias = 30.0
_, _, pinned_slope, filling_low = solve_bands(low_bias)
pinned_formula = np.sqrt(2 * slope * (built_in - kT))
assert abs(filling_low.max() - 1) < 1e-2
assert abs(pinned_slope / pinned_formula - 1) < 3e-3
V_rt = V_fb - length * pinned_formula
filling_rt = solve_bands(V_rt)[3].max()

# between reach-through and flat band: full depletion and a hump for holes
mid_bias = 70.0
_, U_mid, slope_mid, filling_mid = solve_bands(mid_bias)
hump = (V_fb - mid_bias) ** 2 / (4 * V_fb)
assert filling_mid.max() < 1e-3
assert abs(slope_mid * length - (V_fb - mid_bias)) < 1e-2
assert abs((barrier - U_mid.min()) - hump) < 1e-3


# ---------- charge of holes injected at the forward contact ----------
def inverse_diffusion(field):
    return (1 + mobility_h * np.abs(field) / v_sat) / (mobility_h * kT)


def first_order_holes(electron_barrier):
    """Hole flux and voltage shift in the field of the donors alone."""
    supply = Nv * np.exp(-(gap - electron_barrier) / kT) / doping
    nodes, weights = np.polynomial.legendre.leggauss(200)
    s = np.append(0.0, 0.5 * length * (nodes + 1))[:, None]
    y = np.linspace(0, 40, 2001)[None, :]
    scale = 1 / (slope * s / kT + np.sqrt(slope / kT))
    u = scale * y
    kernel = (np.exp(-slope * (s * u + u * u / 2) / kT)
              * inverse_diffusion(slope * (s + u)))
    integral = simpson(kernel, x=y[0], axis=1) * scale[:, 0]
    v_emit = emission_velocity(mass_h)
    flux = v_emit * supply / (1 + v_emit * integral[0])
    density = flux * integral[1:]
    w = 0.5 * length * weights
    shift = slope * np.sum(w * (length - s[1:, 0]) * density)
    end_field = 1 + np.sum(w * density) / length
    return supply, flux, shift, end_field


def self_consistent_holes(electron_barrier):
    """Zero-contact-field voltage, current density, contact hole ratio."""
    supply, flux0, _, field0 = first_order_holes(electron_barrier)
    unit = slope * length

    def integrate(end_field, flux):
        def rhs(z, state):
            f, p, _ = state
            field = unit * f
            return [1 + p,
                    length * (field * p / kT
                              - flux * inverse_diffusion(field)), f]
        field = unit * end_field
        p_end = flux * inverse_diffusion(field) * kT / field
        run = solve_ivp(rhs, (1, 0), [end_field, p_end, 0.0],
                        method="LSODA", rtol=1e-9, atol=1e-12)
        assert run.success
        return run.y[:, -1]

    def mismatch(q):
        f, p, _ = integrate(q[0], q[1] * flux0)
        emitted = emission_velocity(mass_h) * (supply - p)
        return [f, q[1] * flux0 / (emission_velocity(mass_h) * supply)
                - emitted / (emission_velocity(mass_h) * supply)]

    answer = root(mismatch, [field0, 1.0],
                  options={"eps": 1e-10, "xtol": 1e-9})
    assert np.max(np.abs(mismatch(answer.x))) < 1e-6
    flux = answer.x[1] * flux0
    _, p_contact, area = integrate(answer.x[0], flux)
    return -unit * length * area, sc.e * doping * flux, p_contact


weak_barrier = 0.75
V_weak = self_consistent_holes(weak_barrier)[0]
weak_shift = first_order_holes(weak_barrier)[2]
assert abs((V_weak - V_fb) / weak_shift - 1) < 0.03
V_holes, J_holes, p_contact = self_consistent_holes(barrier)
lower_barrier = 0.80
V_holes_low, J_holes_low, _ = self_consistent_holes(lower_barrier)
assert V_holes > V_holes_low > V_fb
power = J_holes * V_holes
heating = power / (heat_capacity * length) * 1e-6   # K per microsecond


# ---------- avalanche multiplication (rough silicon coefficients) ----------
def alpha_e(field):
    return 7.03e5 * np.exp(-1.231e6 / field)


def alpha_h(field):
    return 1.582e6 * np.exp(-2.036e6 / field)


def ionization_integral(extra_field, starter="electron"):
    """1 - 1/M for carriers that enter at one end and cross the layer."""
    x = np.linspace(0, length, 4001)
    field = extra_field + slope * (length - x) + 1.0
    own, other = alpha_e(field), alpha_h(field)
    if starter == "hole":
        own, other = other[::-1], own[::-1]
    growth = cumulative_trapezoid(own - other, x, initial=0)
    return simpson(own * np.exp(-growth), x=x)


def multiplication_from_currents(extra_field):
    def rhs(x, j):
        field = extra_field + slope * (length - x) + 1.0
        created = alpha_e(field) * j[0] + alpha_h(field) * j[1]
        return [created, -created]
    ends = [solve_ivp(rhs, (0, length), start, rtol=1e-9, atol=1e-12,
                      max_step=length / 100).y[:, -1]
            for start in ([1.0, 0.0], [0.0, 1.0])]
    return 1 - ends[0][1] / ends[1][1]


test_field = 1.0e5
M_integral = 1 / (1 - ionization_integral(test_field))
assert abs(M_integral / multiplication_from_currents(test_field) - 1) < 1e-3
M_e = 1 / (1 - ionization_integral(0.0))
M_h = 1 / (1 - ionization_integral(0.0, "hole"))
extra_break = brentq(lambda f: ionization_integral(f) - 1, 1e4, 5e5)
V_break = V_fb + extra_break * length
assert V_break > V_holes

# ---------- reverse contact: image force, tunnelling, leakage ----------
field_au = peak_field * bohr_cm / hartree
lowering = np.sqrt(field_au / kappa) * hartree
image = sc.e / (16 * np.pi * permittivity)          # V cm
search = minimize_scalar(
    lambda t: image / np.exp(t) + peak_field * np.exp(t),
    bounds=(np.log(1e-9), np.log(1e-4)), method="bounded",
    options={"xatol": 1e-9})
assert abs(search.fun - lowering) < 1e-6

prefactor = 4 * np.sqrt(2 * mass_tunnel) / (3 * field_au)
wkb = prefactor * (barrier / hartree) ** 1.5
width = barrier / peak_field                        # cm
wkb_numeric = 2 * quad(
    lambda t: np.sqrt(2 * mass_tunnel * sc.m_e * sc.e * barrier * (1 - t))
    / sc.hbar, 0, 1)[0] * width / 100
assert abs(wkb_numeric / wkb - 1) < 1e-5
kT_au = kT / hartree
tunnel_gain = field_au**2 / (24 * mass_tunnel * kT_au**3)
best = minimize_scalar(
    lambda d: -(d / kT - prefactor * (d / hartree) ** 1.5),
    bounds=(0, barrier), method="bounded", options={"xatol": 1e-10})
assert abs(-best.fun / tunnel_gain - 1) < 1e-4
J_electrons = (sc.e * emission_velocity(mass_e_dos) * Nc
               * np.exp(-(barrier - lowering) / kT + tunnel_gain))
electron_ratio = J_electrons / (sc.e * v_sat * doping)
assert electron_ratio < 1e-6

# ---------- printed numbers ----------
print(f"layer length: {length * 1e7:.0f} nm")
print(f"donor density: {doping:.2e} cm^-3")
print(f"relative permittivity: {kappa:.1f}")
print(f"temperature: {temperature:.0f} K; kT: {kT:.5f} eV")
print(f"electron barrier (rough): {barrier:.2f} eV")
print(f"band gap (rough): {gap:.2f} eV")
print(f"hole barrier: {gap - barrier:.2f} eV")
print(f"masses e-DOS, hole, tunnel: {mass_e_dos}, {mass_h}, {mass_tunnel} m_e")
print(f"hole mobility (rough): {mobility_h:.0f} cm2/Vs")
print(f"saturation velocity (rough): {v_sat:.1e} cm/s")
print(f"heat capacity (rough): {heat_capacity:.1f} J/(cm3 K)")
print(f"donor density: {doping * bohr_cm**3:.4e} bohr^-3")
print(f"layer length: {length / bohr_cm:.5e} bohr")
print(f"V_FB formula: {V_fb_hartree:.4f} hartree/e")
print(f"V_FB formula: {V_fb:.3f} V")
print(f"V_FB Poisson-Boltzmann: {V_numeric:.3f} V")
print(f"V_FB, forward barrier {other_barrier:.2f} eV: {V_unequal:.3f} V")
print(f"peak field at V_FB: {peak_field * 1e-6:.4f} MV/cm")
print(f"largest n/N at V_FB: {filling_fb.max():.1e}")
print(f"Nc: {Nc:.3e} cm^-3; Nv: {Nv:.3e} cm^-3")
print(f"bulk band edge above Fermi level: {bulk_level:.4f} eV")
print(f"built-in energy: {built_in:.4f} eV")
print(f"forward field, neutral layer: {pinned_formula * 1e-6:.5f} MV/cm")
print(f"same field, numerical at {low_bias:.0f} V: {pinned_slope*1e-6:.5f} MV/cm")
print(f"largest n/N at {low_bias:.0f} V: {filling_low.max():.4f}")
print(f"reach-through voltage: {V_rt:.2f} V")
print(f"largest n/N at reach-through: {filling_rt:.3f}")
print(f"hole hump at {mid_bias:.0f} V, formula: {hump:.4f} eV")
print(f"hole hump, numerical: {barrier - U_mid.min():.4f} eV")
print(f"largest n/N at {mid_bias:.0f} V: {filling_mid.max():.1e}")
print(f"zero-field voltage with holes: {V_holes:.2f} V")
print(f"shift by hole charge: {V_holes - V_fb:.2f} V")
print(f"hole current density: {J_holes:.1f} A/cm2")
print(f"p/N at forward contact: {p_contact:.3f}")
print(f"with barrier {lower_barrier:.2f} eV: {V_holes_low:.2f} V")
print(f"hole current, that barrier: {J_holes_low:.2f} A/cm2")
print(f"weak-injection shift, barrier {weak_barrier:.2f} eV: {V_weak-V_fb:.4f} V")
print(f"same shift, first order: {weak_shift:.4f} V")
print(f"power density: {power:.0f} W/cm2")
print(f"heating rate without heat loss: {heating:.2f} K/us")
print(f"electron multiplication at V_FB: {M_e:.4f}")
print(f"hole multiplication at V_FB: {M_h:.6f}")
print(f"avalanche breakdown voltage, donor charge only: {V_break:.0f} V")
print(f"image-force lowering: {lowering:.4f} eV")
print(f"tunnelling exponent at Fermi level: {wkb:.1f}")
print(f"thermal-tunnelling gain exponent: {tunnel_gain:.3f}")
print(f"electron leakage from reverse contact: {J_electrons:.1e} A/cm2")
print(f"density over N of electrons from that contact alone: {electron_ratio:.1e}")
print("finished without a failed check")
```

It prints:

```
layer length: 10000 nm
donor density: 1.00e+15 cm^-3
relative permittivity: 11.7
temperature: 300 K; kT: 0.02585 eV
electron barrier (rough): 0.85 eV
band gap (rough): 1.12 eV
hole barrier: 0.27 eV
masses e-DOS, hole, tunnel: 1.08, 0.8, 0.2 m_e
hole mobility (rough): 450 cm2/Vs
saturation velocity (rough): 1.0e+07 cm/s
heat capacity (rough): 1.7 J/(cm3 K)
donor density: 1.4818e-10 bohr^-3
layer length: 1.88973e+05 bohr
V_FB formula: 2.8418 hartree/e
V_FB formula: 77.330 V
V_FB Poisson-Boltzmann: 77.330 V
V_FB, forward barrier 0.75 eV: 77.230 V
peak field at V_FB: 0.1547 MV/cm
largest n/N at V_FB: 1.5e-10
Nc: 2.816e+19 cm^-3; Nv: 1.796e+19 cm^-3
bulk band edge above Fermi level: 0.2649 eV
built-in energy: 0.5851 eV
forward field, neutral layer: 0.01315 MV/cm
same field, numerical at 30 V: 0.01315 MV/cm
largest n/N at 30 V: 1.0000
reach-through voltage: 64.18 V
largest n/N at reach-through: 0.094
hole hump at 70 V, formula: 0.1737 eV
hole hump, numerical: 0.1737 eV
largest n/N at 70 V: 1.2e-07
zero-field voltage with holes: 82.24 V
shift by hole charge: 4.91 V
hole current density: 50.8 A/cm2
p/N at forward contact: 0.417
with barrier 0.80 eV: 78.02 V
hole current, that barrier: 6.75 A/cm2
weak-injection shift, barrier 0.75 eV: 0.0996 V
same shift, first order: 0.0995 V
power density: 4181 W/cm2
heating rate without heat loss: 2.46 K/us
electron multiplication at V_FB: 1.0254
hole multiplication at V_FB: 1.000205
avalanche breakdown voltage, donor charge only: 202 V
image-force lowering: 0.0436 eV
tunnelling exponent at Fermi level: 154.8
thermal-tunnelling gain exponent: 0.220
electron leakage from reverse contact: 4.1e-07 A/cm2
density over N of electrons from that contact alone: 2.6e-10
finished without a failed check
```
